# Where carbon begins to reduce silica: crossing two oxidation free-energy lines: test program

```python
"""
Result under test: the standard free energies of oxidation per mole of O2,
    Si + O2 -> SiO2   g_Si = A_SI + B_SI*T
    2C + O2 -> 2CO    g_C  = A_C  + B_C*T       (kJ, T in K, gases at 1 bar)
cross at T = h/s, with h = A_C - A_SI and s = B_SI - B_C. Above this
temperature SiO2 + 2C -> Si + 2CO has a negative standard free energy.
Independent road: minimization of the total Gibbs energy with atom balance.
Rough data for melting, SiC and SiO gas size what the two lines leave out.
"""
import numpy as np
from scipy.constants import R as R_JOULE
from scipy.optimize import linprog, minimize, brentq

R = R_JOULE / 1000.0                  # kJ/(mol K)
A_SI, B_SI = -907.0, 0.175            # given line, silicon
A_C, B_C = -223.4, -0.1753            # given line, carbon
# Rough typical data, used only to size neglected effects
L_SI, TM_SI = 50.0, 1687.0            # fusion of silicon: kJ/mol, K
L_OX, TM_OX = 10.0, 2000.0            # fusion of silica: kJ/mol, K
A_SIC, B_SIC = -73.0, 0.0075          # Si(solid) + C -> SiC, kJ/mol
A_SIO, B_SIO = -104.0, -0.0825        # Si(solid) + O2/2 -> SiO gas, kJ/mol


def g_si(T):
    return A_SI + B_SI * T


def g_c(T):
    return A_C + B_C * T


def silicon_energy(T):
    """Stable silicon relative to solid silicon, kJ/mol."""
    return min(0.0, L_SI * (1 - T / TM_SI))


NAMES = ["Si", "C", "SiO2", "CO", "O2", "SiC"]
ATOMS = np.array([[1, 0, 1, 0, 0, 1],     # Si atoms in each species
                  [0, 1, 0, 1, 0, 1],     # C atoms
                  [0, 0, 2, 1, 2, 0]])    # O atoms


def stable_amounts(T, melting=False, carbide=False, silica_melting=False):
    """Minimum Gibbs energy of a charge of 1 SiO2 + 2 C, gases at 1 bar."""
    oxide = g_si(T)
    if silica_melting:
        oxide += min(0.0, L_OX * (1 - T / TM_OX))
    energies = [silicon_energy(T) if melting else 0.0, 0.0, oxide,
                g_c(T) / 2, 0.0, A_SIC + B_SIC * T]
    bounds = [(0, None)] * 5 + [(0, None if carbide else 0)]
    res = linprog(energies, A_eq=ATOMS, b_eq=[1, 2, 2], bounds=bounds,
                  method="highs")
    assert res.success
    return dict(zip(NAMES, res.x))


def onset(species, low, high, **options):
    """Bisect for the temperature at which a species becomes stable."""
    assert stable_amounts(low, **options)[species] < 1e-3
    assert stable_amounts(high, **options)[species] > 1e-3
    for _ in range(30):
        mid = (low + high) / 2
        if stable_amounts(mid, **options)[species] > 1e-3:
            high = mid
        else:
            low = mid
    return (low + high) / 2


def gas_fractions(T, reaction_energies):
    """Each reaction makes 2 mol of its own gas; 1 mol argon, total 1 bar.
    Minimizes the Gibbs energy including the entropy of mixing."""
    dg = np.array(reaction_energies)

    def gibbs(log_n):
        n = np.exp(log_n)
        total = n.sum() + 1.0
        mixing = np.sum(n * np.log(n / total)) - np.log(total)
        return np.sum(n * dg) / 2 + R * T * mixing

    res = minimize(gibbs, np.full(len(dg), -2.0), method="Nelder-Mead",
                   options={"xatol": 1e-8, "fatol": 1e-12, "maxiter": 3000})
    n = np.exp(res.x)
    return n / (n.sum() + 1.0)


# Crossing from the derived formula
h = A_C - A_SI
s = B_SI - B_C
T_cross = h / s
T_search = onset("Si", 1000, 2500)
assert abs(T_cross - T_search) < 1e-2
assert abs(T_cross - 1950) < 5
below, above = stable_amounts(1800), stable_amounts(2100)
assert abs(below["SiO2"] - 1) < 1e-6 and abs(below["C"] - 2) < 1e-6
assert abs(above["Si"] - 1) < 1e-6 and abs(above["CO"] - 2) < 1e-6

# Oxygen pressures demanded by the two equilibria, at the searched crossing
p_o2_si = np.exp(g_si(T_search) / (R * T_search))
p_o2_c = np.exp(g_c(T_search) / (R * T_search))
assert abs(p_o2_si / p_o2_c - 1) < 1e-3

# Effect of the CO pressure
p_low = 0.01
T_low = h / (s - 2 * R * np.log(p_low))
fraction_low = gas_fractions(T_low, [h - s * T_low])[0]
assert abs(fraction_low / p_low - 1) < 1e-4
p_co_1800 = np.exp(-(h - s * 1800) / (2 * R * 1800))
assert abs(gas_fractions(1800, [h - s * 1800])[0] / p_co_1800 - 1) < 1e-4

# Rounding of the four given coefficients (half a unit of the last digit)
corners = [(A_C + i * 0.05 - A_SI - j * 0.5)
           / (B_SI + k * 0.0005 - B_C - m * 0.00005)
           for i in (-1, 1) for j in (-1, 1) for k in (-1, 1) for m in (-1, 1)]
T_min, T_max = min(corners), max(corners)
shift_5 = onset("Si", 1000, 2500) - (h - 5.0) / s
assert abs(shift_5 - 5.0 / s) < 1e-2

# Melting of silicon, and carbide as an intermediate
T_melt = (h + L_SI) / (s + L_SI / TM_SI)
T_carbide = (h + A_SIC) / (s - B_SIC)
top = h - 2 * A_SIC + 3 * L_SI
bottom = s + 2 * B_SIC + 3 * L_SI / TM_SI
T_silicon = top / bottom
T_silicon_ox = (top - L_OX) / (bottom - L_OX / TM_OX)
assert abs(T_melt - onset("Si", 1000, 2500, melting=True)) < 1e-2
both = dict(melting=True, carbide=True)
assert abs(T_carbide - onset("SiC", 1000, 2000, **both)) < 1e-2
assert abs(T_silicon - onset("Si", 1000, 2500, **both)) < 1e-2
assert abs(T_silicon_ox - onset("Si", 1000, 2500, silica_melting=True,
                                **both)) < 1e-2


# SiO gas over silicon and silica, and CO with molten silicon
def dg_sio(T):
    return 2 * (A_SIO + B_SIO * T) - g_si(T) - silicon_energy(T)


def dg_co(T):
    return h - s * T + silicon_energy(T)


def pressure(dg, T):
    return np.exp(-dg(T) / (2 * R * T))


fractions = gas_fractions(1800, [dg_co(1800), dg_sio(1800)])
assert abs(fractions[0] / pressure(dg_co, 1800) - 1) < 1e-4
assert abs(fractions[1] / pressure(dg_sio, 1800) - 1) < 1e-4
T_total = brentq(lambda T: pressure(dg_co, T) + pressure(dg_sio, T) - 1,
                 1700, 2100)
assert T_total < T_melt

print("GIVEN LINES, kJ per mol O2")
print(f"silicon: {A_SI:.1f} + ({B_SI:.4f}) T")
print(f"carbon: {A_C:.1f} + ({B_C:.4f}) T")
print(f"h = {h:.1f} kJ, s = {s:.4f} kJ/K")
print(f"crossing h/s = {T_cross:.1f} K = {T_cross - 273.15:.1f} C")
print(f"crossing by Gibbs minimization = {T_search:.1f} K")
for T in (1800.0, T_cross, 2100.0):
    print(f"T = {T:.1f} K: g_Si = {g_si(T):.2f}, g_C = {g_c(T):.2f}, "
          f"difference g_C - g_Si = {g_c(T) - g_si(T) + 0.0:.2f} kJ")
print(f"O2 pressure at crossing = {p_o2_si:.2e} bar")
print("CO PRESSURE")
print(f"gas constant R = {R:.6f} kJ/(mol K)")
print(f"equilibrium CO pressure at 1800 K = {p_co_1800:.3f} bar")
print(f"crossing at {p_low} bar CO = {T_low:.0f} K")
print("ACCURACY")
print(f"coefficient rounding: {T_min:.1f} to {T_max:.1f} K")
print(f"shift per kJ error = {1 / s:.2f} K; for 5 kJ = {shift_5:.1f} K")
print("NEGLECTED EFFECTS, ROUGH DATA")
print(f"Si fusion: {L_SI:.0f} kJ/mol at {TM_SI:.0f} K")
print(f"SiO2 fusion: {L_OX:.0f} kJ/mol at {TM_OX:.0f} K")
print(f"SiC formation: {A_SIC:.1f} + ({B_SIC:.4f}) T kJ/mol")
print(f"SiO gas formation: {A_SIO:.1f} + ({B_SIO:.4f}) T kJ/mol")
print(f"crossing with molten Si = {T_melt:.0f} K, "
      f"shift {T_melt - T_cross:.0f} K")
print(f"SiC first forms at {T_carbide:.0f} K")
print(f"Si from SiC + SiO2 at {T_silicon:.0f} K (CO at 1 bar)")
print(f"same with molten silica = {T_silicon_ox:.0f} K")
print(f"SiO pressure over Si + SiO2 at {T_melt:.0f} K = "
      f"{pressure(dg_sio, T_melt):.2f} bar")
print(f"SiO pressure over Si + SiO2 at {T_silicon:.0f} K = "
      f"{pressure(dg_sio, T_silicon):.2f} bar")
print(f"CO + SiO reach 1 bar together at {T_total:.0f} K (no SiC)")
print(f"there CO = {pressure(dg_co, T_total):.2f} bar, "
      f"SiO = {pressure(dg_sio, T_total):.2f} bar")
print("tests ok")
```

Running it gives:

```
GIVEN LINES, kJ per mol O2
silicon: -907.0 + (0.1750) T
carbon: -223.4 + (-0.1753) T
h = 683.6 kJ, s = 0.3503 kJ/K
crossing h/s = 1951.5 K = 1678.3 C
crossing by Gibbs minimization = 1951.5 K
T = 1800.0 K: g_Si = -592.00, g_C = -538.94, difference g_C - g_Si = 53.06 kJ
T = 1951.5 K: g_Si = -565.49, g_C = -565.49, difference g_C - g_Si = 0.00 kJ
T = 2100.0 K: g_Si = -539.50, g_C = -591.53, difference g_C - g_Si = -52.03 kJ
O2 pressure at crossing = 7.31e-16 bar
CO PRESSURE
gas constant R = 0.008314 kJ/(mol K)
equilibrium CO pressure at 1800 K = 0.170 bar
crossing at 0.01 bar CO = 1601 K
ACCURACY
coefficient rounding: 1946.8 to 1956.1 K
shift per kJ error = 2.85 K; for 5 kJ = 14.3 K
NEGLECTED EFFECTS, ROUGH DATA
Si fusion: 50 kJ/mol at 1687 K
SiO2 fusion: 10 kJ/mol at 2000 K
SiC formation: -73.0 + (0.0075) T kJ/mol
SiO gas formation: -104.0 + (-0.0825) T kJ/mol
crossing with molten Si = 1931 K, shift -21 K
SiC first forms at 1781 K
Si from SiC + SiO2 at 2157 K (CO at 1 bar)
same with molten silica = 2158 K
SiO pressure over Si + SiO2 at 1931 K = 0.21 bar
SiO pressure over Si + SiO2 at 2157 K = 1.76 bar
CO + SiO reach 1 bar together at 1914 K (no SiC)
there CO = 0.82 bar, SiO = 0.18 bar
tests ok
```
